# Bond-Centred Inverse Masses for the BenDaniel-Duke Operator

Take an electron whose energy equals a constant potential, in a structure where the effective mass changes from $m_w$ to $m_b$ at one plane. The BenDaniel-Duke equation then reduces to $(\psi'/m)'=0$. The quantity $F=\psi'/m$ is constant, and $\psi$ is made of two straight lines whose slopes are in the ratio $m_b/m_w$. On a grid with a node on the plane, each bond between neighbouring nodes lies in one material. Give each bond its own mass and require

$$
\frac{\psi_{j+1}-\psi_j}{h\,m_{j+1/2}}=\frac{\psi_j-\psi_{j-1}}{h\,m_{j-1/2}} .
$$

The solution has the correct slopes at any spacing $h$. If instead $\psi''/m=0$ is discretised with a mass on each node, the mass cancels and a single straight line results, with no kink. The mass thus belongs to the bond, where the difference of $\psi$ lives.

The full operator, for real $m(x)>0$ and real bounded $V(x)$, is

$$
H\psi=-C\,\frac{d}{dx}\!\left(\frac{1}{m}\frac{d\psi}{dx}\right)+V\psi ,\qquad C=\frac{\hbar^2}{2m_0}=0.0381\ \mathrm{eV\,nm^2},
$$

with $m$ in units of the free-electron mass $m_0$. Both $m$ and $V$ are smooth except for finitely many jumps, and $\psi=0$ at the ends of a long box. On nodes $x_j=jh$ the discrete operator is

$$
(H\psi)_j=-\frac{C}{h}\left(F_{j+1/2}-F_{j-1/2}\right)+V_j\psi_j,\qquad F_{j+1/2}=\frac{\psi_{j+1}-\psi_j}{h\,m_{j+1/2}} . \tag{1}
$$

Where $w=1/m$ is smooth and $m_{j+1/2}$ is the mass at the bond midpoint, a Taylor expansion about each midpoint gives $(\psi_{j+1}-\psi_j)/h=\psi'+h^2\psi'''/24+\dots$, so the bond flux is $w\psi'+h^2w\psi'''/24$. The outer difference is centred on the node and has the same structure: it returns $f'+h^2f'''/24$ for a function $f$. Applied to the bond flux it gives

$$
(w\psi')'+\frac{h^2}{24}\left[(w\psi')'''+(w\psi''')'\right]+O(h^4).
$$

If the mass is averaged over the bond instead, $m_{j+1/2}=m+h^2m''/24+\dots$, and a further term $-\frac{h^2}{24}(w^2m''\psi')'$ appears; the order remains two.

Hermiticity needs no smoothness. Let $\phi$ and $\psi$ vanish at the end nodes and let $\langle\phi,\psi\rangle=h\sum_j\phi_j^*\psi_j$. In $\sum_j\phi_j^*(F_{j+1/2}-F_{j-1/2})$ each $F_{j+1/2}$ occurs twice, once with $\phi_j^*$ and once with $-\phi_{j+1}^*$. Collecting by bonds,

$$
\langle\phi,H\psi\rangle=C\sum_{\rm bonds}(\phi_{j+1}-\phi_j)^*F_{j+1/2}+h\sum_j V_j\phi_j^*\psi_j
$$

$$
=Ch\sum_{\rm bonds}\frac{1}{m_{j+1/2}}\left(\frac{\phi_{j+1}-\phi_j}{h}\right)^{\!*}\frac{\psi_{j+1}-\psi_j}{h}+h\sum_jV_j\phi_j^*\psi_j . \tag{2}
$$

Exchanging $\phi$ and $\psi$ conjugates the right side, so $H$ is Hermitian for every $h$ and every set of real bond masses. With $\phi=\psi$ the first sum is the kinetic energy, which is non-negative when the masses are positive. For random complex vectors on 40 nodes, the difference $|\langle\phi,H\psi\rangle-\langle H\phi,\psi\rangle|$ divided by $|\langle\phi,H\psi\rangle|$ is $1.6\times10^{-16}$. With node masses, $-C\,(\psi_{j+1}-2\psi_j+\psi_{j-1})/(m_jh^2)$, the same ratio is 0.17.

Continuity of $\psi'/m$ was never imposed. It follows from (1) as $h\to0$. Take normalised eigenvectors whose energies $E_h$ stay bounded. Since $(\psi_{j+1}-\psi_j)^2/(h^2m)=mF^2$, equation (2) gives $Ch\sum mF^2\le E_h-V_{\min}$. Because $\psi$ starts from zero at the box end, the Cauchy-Schwarz inequality bounds it:

$$
|\psi_j|\le h\sum m|F|\le\Big(h\sum m\Big)^{1/2}\Big(h\sum mF^2\Big)^{1/2}\le\left[\frac{(E_h-V_{\min})}{C}\,h\sum m\right]^{1/2}.
$$

The right side does not grow as $h\to0$, since $h\sum m$ tends to the integral of the mass over the box. Now sum the eigenvalue equation over nodes $a$ to $b$. The interior fluxes cancel in pairs, leaving

$$
F_{b+1/2}-F_{a-1/2}=\frac{h}{C}\sum_{j=a}^{b}(V_j-E_h)\psi_j . \tag{3}
$$

The flux therefore changes by at most a constant times the distance covered. At least one bond has $|F|$ no larger than its mass-weighted root mean square, so $F$ is bounded everywhere. Across a single interface node the flux changes by $h(V_J-E_h)\psi_J/C$, which vanishes with $h$. Across one bond $\psi$ changes by $hmF$, which vanishes too. Both $\psi$ and $\psi'/m$ are thus continuous in the limit, while at finite $h$ the two bond fluxes beside an interface differ at order $h$.

The same argument shows what node masses do. Their interface equation makes the difference of the two slopes, not of the two fluxes, equal to $hm_J(V_J-E)\psi_J/C$. The limit has continuous $\psi'$, which is a different physical problem. Its eigenvalues are nevertheless real, because multiplying row $j$ by $m_j$ leaves the symmetric matrix of $-C$ times the second difference plus $m_jV_j$. The operator is Hermitian in the inner product weighted by $m_j$, so real eigenvalues are no evidence of the right junction condition.

Consider now a well of width $L$ centred at $x=0$, with mass $m_w$ and $V=0$ inside, and $m_b$ and $V=V_0$ outside. Let the interfaces fall on nodes, $L/2=Jh$, and give these nodes the mean potential $V_0/2$. For the algebra the barriers extend to infinity. An even bound state is $\cos(kjh)$ in the well and decays as $e^{-\kappa jh}$ to the right. Since $\cos[k(j+1)h]+\cos[k(j-1)h]=2\cos(kh)\cos(kjh)$, with the corresponding identity for exponentials, the equations away from the interfaces require

$$
E=\frac{2C}{m_wh^2}(1-\cos kh),\qquad V_0-E=\frac{2C}{m_bh^2}(\cosh\kappa h-1). \tag{4}
$$

At the right interface the neighbouring amplitudes are

$$
\frac{\psi_{J+1}}{\psi_J}=\cosh\kappa h-\sinh\kappa h,\qquad \frac{\psi_{J-1}}{\psi_J}=\cos kh+\sin kh\,\tan\frac{kL}{2}.
$$

Inserted in (1) and divided by $\psi_J$, they give

$$
-\frac{C}{h^2}\left[\frac{\cosh\kappa h-1-\sinh\kappa h}{m_b}+\frac{\cos kh-1+\sin kh\tan(kL/2)}{m_w}\right]+\frac{V_0}{2}-E=0 .
$$

By (4), the $\cosh$ term contributes $-(V_0-E)/2$ and the $\cos$ term contributes $+E/2$. Together with $V_0/2-E$ they add to zero. What remains is

$$
\frac{\sin kh}{m_w}\tan\frac{kL}{2}=\frac{\sinh\kappa h}{m_b}. \tag{5}
$$

For an odd state $\sin(kjh)$ the same steps replace $\tan$ by $-\cot$. Equation (5) has a direct meaning. Continue the well solution one node beyond the interface and the barrier solution one node back. The centred differences of these two continuations, each divided by its own mass, are equal. In this form the flux condition holds at finite $h$.

Define $k_0^2=m_wE/C$ and $\kappa_0^2=m_b(V_0-E)/C$. Half-angle identities turn (4) into $\sin(kh/2)=k_0h/2$ and $\sinh(\kappa h/2)=\kappa_0h/2$. As $h\to0$, (5) becomes the analytic condition

$$
\frac{k_0}{m_w}\tan\frac{k_0L}{2}=\frac{\kappa_0}{m_b},\qquad\text{odd states:}\quad-\frac{k_0}{m_w}\cot\frac{k_0L}{2}=\frac{\kappa_0}{m_b}. \tag{6}
$$

The leading error follows from the next order. Doubling the half-angles,

$$
\frac{\sin kh}{h}=k_0\sqrt{1-\tfrac14k_0^2h^2},\quad \frac{\sinh\kappa h}{h}=\kappa_0\sqrt{1+\tfrac14\kappa_0^2h^2},\quad k=k_0+\frac{k_0^3h^2}{24}+\dots
$$

Let $G(E,h^2)$ be the logarithm of the left side of (5) minus that of the right, so that $G=0$ on a level. Since $d\ln\tan(kL/2)/dk=L/\sin kL$,

$$
\frac{\partial G}{\partial h^2}=-\frac{k_0^2+\kappa_0^2}{8}+\frac{k_0^3L}{24\sin k_0L}.
$$

With $dk_0/dE=k_0/2E$ and $d\kappa_0/dE=-\kappa_0/2(V_0-E)$,

$$
\frac{\partial G}{\partial E}=\frac1{2E}+\frac{k_0L}{2E\sin k_0L}+\frac1{2(V_0-E)} .
$$

Even states have $\tan(k_0L/2)>0$ and hence $\sin k_0L>0$. For odd states the derivative of $\ln(-\cot)$ has the opposite sign, but $\sin k_0L<0$, so $|\sin k_0L|$ serves both. Solving $\delta G=0$ gives

$$
\delta E=h^2\,\frac{\dfrac{k_0^2+\kappa_0^2}{8}-\dfrac{k_0^3L}{24|\sin k_0L|}}{\dfrac1{2E}+\dfrac{k_0L}{2E|\sin k_0L|}+\dfrac1{2(V_0-E)}} . \tag{7}
$$

This expansion requires $\kappa_0h\ll1$ as well as $k_0h\ll1$, so it cannot be used for $V_0\to\infty$ at fixed $h$. Equation (5) can: its right side diverges, the ground state has $kL=\pi$, and $E=(4C/m_wh^2)\sin^2(\pi h/2L)$. That is the hard-wall level with relative error $-k_0^2h^2/12$. In this limit the grid lowers the energy, whereas (7) allows either sign. Equation (7) also needs $|\delta E|\ll V_0-E$, so it fails for a level just below the barrier top. With the masses and barrier used below and $h=0.30$ nm, a well of $L=8.38$ nm has its third level bound by 0.03 meV; (7) gives $-0.065$ meV and the matrix $-0.099$ meV. At $L=8.35$ nm the grid binds a third level that (6) does not have.

For numbers, take $m_w=0.043$, $m_b=0.075$, $V_0=0.50$ eV and $L=10$ nm, with 30 nm of barrier on each side. Equation (6) has three bound levels, at 48.04, 192.95 and 422.90 meV. For the lowest, $k_0=0.2328$ and $\kappa_0=0.9432\ \mathrm{nm^{-1}}$, so $|\sin k_0L|=0.726$. The numerator of (7) is $0.1180-0.0072=0.1108\ \mathrm{nm^{-2}}$, and the denominator is $10.41+33.36+1.11=44.88\ \mathrm{eV^{-1}}$. The error is therefore $2.47\,h^2$ meV with $h$ in nm. For the other two levels the coefficients are 3.70 and $-7.22$. Diagonalisation at $h=0.05$ nm gives 2.467, 3.698 and $-7.218$.

Even at $h=0.5$ nm the matrix levels are 48.636, 193.849 and 421.101 meV, off by 0.60, 0.90 and $-1.80$ meV. The roots of (5) at this spacing agree with them in every printed digit. The third level errs downward because the second term in the numerator of (7), which carries $k_0^3$, reaches $0.235\ \mathrm{nm^{-2}}$ against 0.079 for the first. It would win even with the $\kappa_0$ of the ground state, which raises the first term only to 0.171.

The junction condition can be read from the ground-state vector. Three-point one-sided slopes at the interface, barrier side over well side, have the ratio 1.584, 1.699 and 1.732 at $h=0.5$, 0.25 and 0.125 nm, approaching $m_b/m_w=1.744$. The two bond fluxes at the interface differ by 23, 11 and 5.4 per cent of their mean, nearly halving with $h$ as (3) requires. Node masses at $h=0.02$ nm give a slope ratio of 1.002 and levels at 59.7, 227.7 and 448.8 meV. These lie close to the roots for continuous $\psi'$ (59.8, 227.9 and 449.1 meV) and 12 to 35 meV above the true levels of the model. Refining that grid does not help.

The value $V_0/2$ at the interface node matters. Using $V_0$ or 0 there changes the potential by $\pm V_0/2$ at two nodes, each of weight $h$, so first-order perturbation theory gives

$$
\delta E=\pm hV_0|\psi(L/2)|^2,\qquad |\psi(L/2)|^2=\frac{\cos^2(k_0L/2)}{\dfrac L2+\dfrac{\sin k_0L}{2k_0}+\dfrac{\cos^2(k_0L/2)}{\kappa_0}}
$$

for an even state. The denominator is the integral of $\cos^2$ over the well plus the two exponential tails. For the ground state the density is $0.02325\ \mathrm{nm^{-1}}$, and at $h=0.1$ nm the shift is $0.1\times500\times0.02325=1.16$ meV. Half the difference between the matrix levels for the two choices is also 1.16 meV. The second-order error (7) at this spacing is 0.025 meV, so a one-sided potential spoils the accuracy.

An interface may also fall inside a bond. Integrating $\psi'=mF$ over the bond, where $F$ is continuous, gives

$$
\psi_{j+1}-\psi_j=h\,\bar m\,F(x_{j+1/2})+\varepsilon,\qquad \bar m=\frac1h\int_{x_j}^{x_{j+1}}m\,dx .
$$

The bond mass must therefore be the mean mass, not the reciprocal of a mean inverse mass: the two pieces act like resistors in series. Similarly, integrating $CF'=(V-E)\psi$ over the cell of width $h$ around a node gives $C(F_{j+1/2}-F_{j-1/2})=h(\bar V_j-E)\psi_j+\eta$, with the cell-averaged potential. By symmetry about the midpoint or node, $\varepsilon$ and $\eta$ are $O(h^3)$ in uniform regions. They are $O(h^2)$ at an interface.

To turn these defects into an energy error, let $b_j$ be the real matrix eigenvector that tends to $\psi$, with flux $B$ and energy $E_h$. The sampled $\psi$ has discrete flux $F+\varepsilon/(h\bar m)$. Summation by parts in $\langle b,H\psi\rangle=E_h\langle b,\psi\rangle$ then gives

$$
(E_h-E)\,\langle b,\psi\rangle=C\sum_{\rm bonds}B\,\varepsilon-\sum_{\rm nodes}b\,\eta .
$$

There are finitely many terms of order $h^2$ and about $1/h$ terms of order $h^3$. Since $b$ and $B$ are bounded and the overlap tends to one, the error is $O(h^2)$ wherever the interfaces lie.

Sampling the mass at the midpoint instead loses this order. Let each interface lie a distance $\theta h$ beyond the last well node, with $\theta<1/2$. The midpoint is then in the barrier, and the sampled mass exceeds the mean $\theta m_w+(1-\theta)m_b$ by $\theta(m_b-m_w)$. Subtract the forms (2) for the two matrices, taken between their respective eigenvectors. The difference of inverse masses times the two slopes equals minus this excess times the two fluxes, so for two interfaces, as $h\to0$,

$$
\delta E=-2C\theta h\,(m_b-m_w)\left(\frac{\psi'}{m}\right)^2_{x=L/2}.
$$

For $\theta=0.3$, $h=0.0156$ nm and the ground state, $(\psi'/m)^2=0.02325\,(0.9432/0.075)^2=3.68\ \mathrm{nm^{-3}}$ and the shift is $-0.0420$ meV. The matrices give $-0.0417$ meV. Between $h=0.0312$ and 0.0156 nm the total error falls with an observed power of 0.99 for midpoint masses and 1.96 for bond means.

The parameters are rough typical values for an InGaAs well between InAlAs barriers, lattice matched to InP, and the levels above are those of the model, not of a measured device. Of the simplifications estimated here, the constant mass costs most for the upper levels. Letting the well mass grow as $1+E/E_g$ and the barrier mass vary as $1+(E-V_0)/E_g'$, with rough gaps $E_g=0.75$ eV and $E_g'=1.5$ eV, moves the levels by $+2$, $-16$ and $-84$ meV and binds a fourth about 5 meV below the barrier top. These figures depend on the form chosen for the mass: three-band Kane forms with the same band-edge masses and gaps shift the second level by $-15$ to $-21$ meV and the third by $-76$ to $-101$ meV, and the fourth level is bound in some of them and not in others. One more monolayer of well, about 0.29 nm, lowers them by 2, 8 and 16 meV. In-plane motion with energy $k_BT=26$ meV at 300 K, measured in the well, costs less in the heavier barrier. It lowers the effective barrier by $k_BT(1-m_w/m_b)=11$ meV and the levels by 0.3, 1.1 and 3.4 meV. If $5\times10^{11}\ \mathrm{cm^{-2}}$ electrons occupy the ground level, with neutralising charge placed symmetrically outside, their electrostatic (Hartree) potential reduces $E_2-E_1$ by about 3 meV in first order. A local-density exchange-correlation term cancels about 1.2 meV of this, and an optical intersubband line is also pushed up by a depolarisation shift of roughly 5 meV, of which the dynamic exchange-correlation (exciton) correction removes about half in the same local-density picture, so the Hartree term alone does not give the shift of the absorption line. A field of 20 kV/cm shifts each level by about 0.2 meV or less. If the barrier and the field extend beyond the classical turning point, about 34 nm from the well edge and thus beyond the 30 nm barrier used above, the third level can tunnel out, in 1 to $2\times10^{-7}$ s with constant masses. The grid errors at $h=0.25$ nm are 0.15, 0.23 and $-0.45$ meV. They are small against the shifts from the energy-dependent mass and from one monolayer, but comparable to or larger than those from the field. For the upper levels an energy-dependent mass improves the description far more than a finer grid. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
hbar^2/(2 m0) = 0.038100 eV nm^2
masses well, barrier = 0.043, 0.075 m0; ratio MB/MW = 1.7442
barrier = 0.5 eV, width = 10.0 nm, margin each side = 30.0 nm
Hermiticity defect, bond masses (relative) = 1.6e-16
Hermiticity defect, node masses (relative) = 1.67e-01
truncation error/h^2 measured, formula = 0.16451, 0.16451
analytic levels (meV): 48.038  192.951  422.897
k in well (1/nm): 0.23284  0.46665  0.69086
kappa in barrier (1/nm): 0.94324  0.77745  0.38959
h = 0.5 nm: matrix levels (meV): 48.636  193.849  421.101
  slope ratio = 1.5843, relative bond-flux jump = 0.2344
h = 0.25 nm: matrix levels (meV): 48.191  193.180  422.446
  slope ratio = 1.6985, relative bond-flux jump = 0.1118
h = 0.125 nm: matrix levels (meV): 48.077  193.008  422.784
  slope ratio = 1.7320, relative bond-flux jump = 0.0544
discrete matching roots, h = 0.5 nm (meV): 48.636  193.849  421.101
error/h^2 formula (meV/nm^2): 2.468  3.699  -7.218
error/h^2 matrix, h = 0.05 nm (meV/nm^2): 2.467  3.698  -7.218
node-mass matrix levels, h = 0.02 nm (meV): 59.733  227.694  448.822
levels for continuous psi' (meV): 59.777  227.874  449.131
node-mass slope ratio = 1.0021
|psi(L/2)|^2 (1/nm): 0.02325  0.07755  0.11686
one-sided V shift, h = 0.1 nm, matrix (meV): 1.162  3.875  5.842
one-sided V shift, formula (meV): 1.163  3.877  5.843
interface fraction in bond = 0.3; h = 0.03119, 0.01561 nm
level 1 error, bond-mean mass (meV): -0.000404  -0.000104
level 1 error, midpoint mass (meV): -0.083198  -0.041821
observed orders: bond mean 1.958, midpoint 0.994
midpoint shift matrix, formula = -0.04172, -0.04200 meV
rough gaps well, barrier = 0.75, 1.5 eV
nonparabolic levels (meV): 50.1  176.6  339.2
nonparabolic shifts (meV): 2.1  -16.4  -83.7
number of bound levels: parabolic 3, nonparabolic 4
shifts for 0.29 nm more width (meV): -2.01  -8.04  -15.61
kT at 300 K = 25.85 meV
shifts by in-plane energy kT (meV): -0.28  -1.11  -3.38
shifts in 20 kV/cm (meV): -0.162  0.037  -0.206
level 3 barrier in field = 67.1 meV, WKB exponent = 16.26
level 3 escape time, WKB estimate = 1.2e-07 s
sheet density = 5.0e+11 cm^-2, relative permittivity = 13.9
electrostatic change of E2-E1, first order = -2.86 meV
```
